**Numerical tests of the combination rule for dispersion coefficients**

The program tests $C_6^{AB}=2C_6^AC_6^B/[(\alpha_B/\alpha_A)C_6^A+(\alpha_A/\alpha_B)C_6^B]$, where $\alpha_X$ is the static dipole polarizability of atom X, $C_6^X$ its like-pair coefficient and $\eta_X=4C_6^X/(3\alpha_X^2)$ its effective frequency. It asserts the elimination of the frequencies symbolically. It also asserts that the rule agrees with the zero-point energies of coupled isotropic oscillators, found by diagonalization, to a relative tolerance of $10^{-5}$. For a two-pole atom it asserts that the rule overestimates with a slow partner and underestimates with a fast one; the printed errors are +4.94 % and −14.53 %. For hydrogen and beryllium, it asserts that sums over states agree with frequency quadrature, that the beryllium polarizability agrees with finite-field Hartree–Fock, and that each effective frequency exceeds the lowest dipole excitation energy. For the pair H–Be, the output shows 39.172 $E_\mathrm{h}a_0^6$ from the rule and 39.273 $E_\mathrm{h}a_0^6$ from the direct calculation, a difference of −0.26 % relative to the direct value. The geometric mean is 9.12 % too high on the same scale. Beryllium is treated by time-dependent Hartree–Fock, which starts from a single determinant, so correlation within that atom is included only in part; relativity is left out.

## Program and output

```python
# Result under test: for atoms with one-pole polarizabilities
#   alpha_X(iu) = alpha_X / (1 + u^2/eta_X^2),  eta_X = 4 C6X / (3 alpha_X^2),
# the dispersion coefficient of the unlike pair is
#   C6AB = 2 C6A C6B / ((alphaB/alphaA) C6A + (alphaA/alphaB) C6B).
# alpha_X: static dipole polarizability (a0^3); eta_X: effective frequency (Eh);
# C6X: coefficient of the like pair XX (Eh a0^6); energy = -C6/R^6.
# Atomic units throughout. The rule is exact for one-pole atoms and in
# general approximate for others; it is also compared with many-pole response
# calculations for H and Be.
from math import factorial
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from pyscf import gto, scf


def combination_rule(c6_a, c6_b, alpha_a, alpha_b):
    return 2 * c6_a * c6_b / (alpha_b / alpha_a * c6_a + alpha_a / alpha_b * c6_b)


def effective_frequency(c6, alpha):
    return 4 * c6 / (3 * alpha**2)


def c6_from_states(atom_a, atom_b):
    """Second-order sum; an atom is (excitation energies, squared z elements)."""
    (w_a, z2_a), (w_b, z2_b) = atom_a, atom_b
    return 6 * np.sum(np.outer(z2_a, z2_b) / (w_a[:, None] + w_b[None, :]))


def static_alpha(atom):
    return np.sum(2 * atom[1] / atom[0])


# ---------- symbolic elimination of the two frequencies ----------
ca, cb, pa, pb, ea, eb = sp.symbols("ca cb pa pb ea eb", positive=True)
pair = sp.Rational(3, 2) * pa * pb * ea * eb / (ea + eb)
like_a = pair.subs({pb: pa, eb: ea}, simultaneous=True)
like_b = pair.subs({pa: pb, ea: eb}, simultaneous=True)
eta_a_sym = sp.solve(sp.Eq(like_a, ca), ea)[0]
eta_b_sym = sp.solve(sp.Eq(like_b, cb), eb)[0]
eliminated = pair.subs({ea: eta_a_sym, eb: eta_b_sym}, simultaneous=True)
assert sp.simplify(eliminated - combination_rule(ca, cb, pa, pb)) == 0
assert sp.simplify(eta_a_sym - effective_frequency(ca, pa)) == 0

# ---------- exact coupled oscillators: true one-pole atoms ----------
osc_alpha = (10.0, 40.0)
osc_eta = (0.5, 0.2)
distance = 50.0


def oscillator_c6(i, j):
    """-E R^6 from the zero-point energy of two dipole-coupled oscillators."""
    wi, wj = osc_eta[i], osc_eta[j]
    coupling = wi * wj * np.sqrt(osc_alpha[i] * osc_alpha[j]) / distance**3
    off = coupling * np.diag([1.0, 1.0, -2.0])
    stiffness = np.block([[wi**2 * np.eye(3), off], [off, wj**2 * np.eye(3)]])
    zero_point = 0.5 * np.sum(np.sqrt(np.linalg.eigvalsh(stiffness)))
    return -(zero_point - 1.5 * (wi + wj)) * distance**6


osc_aa, osc_bb, osc_ab = (oscillator_c6(*p) for p in ((0, 0), (1, 1), (0, 1)))
osc_rule = combination_rule(osc_aa, osc_bb, *osc_alpha)
# tolerance: higher orders in 1/R^6 and rounding in the energy difference
assert abs(osc_rule / osc_ab - 1) < 1e-5
for c6_like, a, w in zip((osc_aa, osc_bb), osc_alpha, osc_eta):
    assert abs(effective_frequency(c6_like, a) / w - 1) < 1e-5


def one_pole_product(u):
    return np.prod([a / (1 + (u / w)**2) for a, w in zip(osc_alpha, osc_eta)])


osc_integral = 3 / np.pi * quad(one_pole_product, 0, np.inf, epsabs=1e-10)[0]
assert abs(osc_integral / osc_ab - 1) < 1e-5

# ---------- two-pole atom with slow and fast one-pole partners ----------
two_w = np.array([0.3, 1.5])
two_alpha = np.array([5.0, 5.0])
two_pole = (two_w, two_alpha * two_w / 2)
two_c6 = c6_from_states(two_pole, two_pole)
partner_w = (0.2, 5.0)
two_errors = []
for w in partner_w:
    partner = (np.array([w]), np.array([10.0 * w / 2]))
    direct = c6_from_states(two_pole, partner)
    rule = combination_rule(two_c6, c6_from_states(partner, partner), 10.0, 10.0)
    two_errors.append(100 * (rule / direct - 1))
assert two_errors[0] > 0 > two_errors[1]


# ---------- hydrogen: p pseudostates ----------
# basis for the reduced radial function r R(r): r^k exp(-r), k = 2, 3, ...
def hydrogen(size):
    def radial(n):
        return factorial(n) / 2.0**(n + 1)

    powers = range(2, size + 2)
    s = np.array([[radial(i + j) for j in powers] for i in powers])
    h = np.array([[0.5 * (i * j * radial(i + j - 2) - (i + j) * radial(i + j - 1)
                          + radial(i + j)) + radial(i + j - 2) - radial(i + j - 1)
                   for j in powers] for i in powers])
    z = np.array([2 / np.sqrt(3) * radial(i + 2) for i in powers])
    norm = 1 / np.sqrt(np.diag(s))
    s, h, z = s * np.outer(norm, norm), h * np.outer(norm, norm), z * norm
    energy, vectors = eigh(h, s)
    states = (energy + 0.5, (z @ vectors)**2)

    def response(u):
        matrix = h + 0.5 * s + 1j * u * s
        return 2 * np.real(z @ np.linalg.solve(matrix, z))
    return states, response


h_states, h_response = hydrogen(8)
h_small, _ = hydrogen(6)
h_alpha, h_c6 = static_alpha(h_states), c6_from_states(h_states, h_states)
assert abs(h_alpha - 4.5) < 1e-6
assert abs(h_states[0][0] - 0.375) < 1e-4
assert abs(c6_from_states(h_small, h_small) / h_c6 - 1) < 1e-4


# ---------- beryllium: time-dependent Hartree-Fock ----------
def beryllium(p_start, p_ratio, p_count):
    shells = [[0, [0.02 * 2.4**k, 1.0]] for k in range(15)]
    shells += [[1, [p_start * p_ratio**k, 1.0]] for k in range(p_count)]
    mol = gto.M(atom="Be 0 0 0", basis={"Be": shells}, verbose=0)
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    occ, vir = mf.mo_coeff[:, :2], mf.mo_coeff[:, 2:]
    eri = mol.intor("int2e")
    half = np.einsum("pqrs,pi->iqrs", eri, occ, optimize=True)
    ov = np.einsum("iqrs,qa,rj,sb->iajb", half, vir, occ, vir, optimize=True)
    oo = np.einsum("iqrs,qj,ra,sb->ijab", half, occ, vir, vir, optimize=True)
    dim = 2 * vir.shape[1]
    gaps = (mf.mo_energy[None, 2:] - mf.mo_energy[:2, None]).ravel()
    coulomb = ov.reshape(dim, dim)
    exchange = oo.transpose(0, 2, 1, 3).reshape(dim, dim)
    crossed = ov.transpose(0, 3, 2, 1).reshape(dim, dim)
    plus = np.diag(gaps) + 4 * coulomb - exchange - crossed
    minus = np.diag(gaps) - exchange + crossed
    dipoles = mol.intor("int1e_r")
    d_all = [(occ.T @ m @ vir).ravel() for m in dipoles]
    values, vectors = np.linalg.eigh(minus)
    assert values[0] > 0
    root = (vectors * np.sqrt(values)) @ vectors.T
    omega2, modes = np.linalg.eigh(root @ plus @ root)
    assert omega2[0] > 0
    omega = np.sqrt(omega2)
    states = (omega, 2 * (modes.T @ root @ d_all[2])**2 / omega)
    alpha_x = 4 * d_all[0] @ np.linalg.solve(plus, d_all[0])
    assert abs(alpha_x / static_alpha(states) - 1) < 1e-5
    minus_inverse = np.linalg.inv(minus)

    def response(u):
        return 4 * d_all[2] @ np.linalg.solve(plus + u**2 * minus_inverse, d_all[2])
    return states, response, mol, mf


be_states, be_response, be_mol, be_mf = beryllium(0.01, 2.3, 10)
be_second = beryllium(0.006, 1.9, 13)[0]
be_alpha, be_c6 = static_alpha(be_states), c6_from_states(be_states, be_states)
basis_change = 100 * (c6_from_states(be_second, be_second) / be_c6 - 1)
assert abs(basis_change) < 0.2

# static polarizability from the induced dipole in a small finite field
field = 5e-4
z_matrix = be_mol.intor("int1e_r")[2]
core = be_mf.get_hcore()
induced = []
for strength in (field, -field):
    mf_field = scf.RHF(be_mol)
    mf_field.chkfile = None
    mf_field.conv_tol = 1e-12
    mf_field.get_hcore = lambda *args, f=strength: core + f * z_matrix
    mf_field.kernel(dm0=be_mf.make_rdm1())
    assert mf_field.converged
    induced.append(-np.sum(mf_field.make_rdm1() * z_matrix))
be_alpha_field = (induced[0] - induced[1]) / (2 * field)
# tolerance: cubic response to the field and self-consistency threshold
assert abs(be_alpha_field / be_alpha - 1) < 1e-3

# ---------- frequency integral from linear solves, no spectrum used ----------
nodes, weights = np.polynomial.legendre.leggauss(80)
freq = 0.4 * (1 + nodes) / (1 - nodes)
freq_weights = weights * 0.8 / (1 - nodes)**2
h_curve = np.array([h_response(u) for u in freq])
be_curve = np.array([be_response(u) for u in freq])


def c6_from_integral(curve_a, curve_b):
    return 3 / np.pi * np.sum(freq_weights * curve_a * curve_b)


direct_c6 = c6_from_states(h_states, be_states)
integral_c6 = c6_from_integral(h_curve, be_curve)
assert abs(integral_c6 / direct_c6 - 1) < 1e-5
assert abs(c6_from_integral(h_curve, h_curve) / h_c6 - 1) < 1e-5
assert abs(c6_from_integral(be_curve, be_curve) / be_c6 - 1) < 1e-5

# ---------- rule for the real pair ----------
h_eta = effective_frequency(h_c6, h_alpha)
be_eta = effective_frequency(be_c6, be_alpha)
rule_c6 = combination_rule(h_c6, be_c6, h_alpha, be_alpha)
geometric = np.sqrt(h_c6 * be_c6)
reduction = 2 * np.sqrt(h_eta * be_eta) / (h_eta + be_eta)
rule_error = 100 * (rule_c6 / direct_c6 - 1)
geometric_error = 100 * (geometric / direct_c6 - 1)
assert abs(rule_c6 / geometric - reduction) < 1e-10
assert direct_c6 < geometric and rule_c6 < geometric
assert h_eta > h_states[0][0] and be_eta > be_states[0][0]
assert abs(rule_error) < abs(geometric_error)

hartree = constants.physical_constants["Hartree energy"][0]
bohr = constants.physical_constants["Bohr radius"][0]
to_si = hartree * constants.N_A * (bohr * 1e9)**6

print("COUPLED OSCILLATORS (exact one-pole atoms)")
print(f"alpha A, B: {osc_alpha[0]:.1f}, {osc_alpha[1]:.1f} a0^3")
print(f"eta A, B: {osc_eta[0]:.2f}, {osc_eta[1]:.2f} Eh")
print(f"distance R: {distance:.1f} a0")
print(f"C6 AA from diagonalization: {osc_aa:.3f} Eh a0^6")
print(f"C6 BB from diagonalization: {osc_bb:.3f} Eh a0^6")
print(f"C6 AB from diagonalization: {osc_ab:.3f} Eh a0^6")
print(f"C6 AB from frequency integral: {osc_integral:.3f} Eh a0^6")
print(f"C6 AB from combination rule: {osc_rule:.3f} Eh a0^6")
print("TWO-POLE ATOM WITH ONE-POLE PARTNER (each total alpha 10 a0^3)")
print(f"two-pole frequencies: {two_w[0]:.1f}, {two_w[1]:.1f} Eh")
print(f"alpha carried by each pole: {two_alpha[0]:.1f}, {two_alpha[1]:.1f} a0^3")
print(f"eta of two-pole atom: {effective_frequency(two_c6, 10.0):.3f} Eh")
for w, err in zip(partner_w, two_errors):
    print(f"partner frequency {w:.1f} Eh: error of rule {err:+.2f} %")
print("HYDROGEN (p pseudostates)")
print(f"alpha H: {h_alpha:.4f} a0^3")
print(f"C6 H-H: {h_c6:.4f} Eh a0^6")
print(f"eta H: {h_eta:.4f} Eh")
print(f"lowest dipole excitation H: {h_states[0][0]:.4f} Eh")
print("BERYLLIUM (time-dependent Hartree-Fock)")
print(f"Hartree-Fock energy Be: {be_mf.e_tot:.5f} Eh")
print(f"alpha Be, response: {be_alpha:.3f} a0^3")
print(f"alpha Be, finite field: {be_alpha_field:.3f} a0^3")
print(f"C6 Be-Be: {be_c6:.2f} Eh a0^6")
print(f"change of C6 Be-Be with second p set: {basis_change:+.4f} %")
print(f"eta Be: {be_eta:.4f} Eh")
print(f"lowest dipole excitation Be: {be_states[0][0]:.4f} Eh")
print("PAIR H-Be")
print(f"rule, term (alphaBe/alphaH) C6H: {be_alpha / h_alpha * h_c6:.3f} Eh a0^6")
print(f"rule, term (alphaH/alphaBe) C6Be: {h_alpha / be_alpha * be_c6:.3f} Eh a0^6")
print(f"C6 from combination rule: {rule_c6:.3f} Eh a0^6")
print(f"C6 direct, sum over states: {direct_c6:.3f} Eh a0^6")
print(f"C6 direct, frequency integral: {integral_c6:.3f} Eh a0^6")
print(f"geometric mean: {geometric:.3f} Eh a0^6")
print(f"factor 2 sqrt(etaA etaB)/(etaA+etaB): {reduction:.4f}")
print(f"error of combination rule: {rule_error:+.2f} %")
print(f"error of geometric mean: {geometric_error:+.2f} %")
print(f"1 Eh a0^6 in SI-based unit: {to_si:.5f} J nm^6/mol")
print(f"C6 from combination rule: {rule_c6 * to_si:.3f} J nm^6/mol")
print(f"C6 direct: {direct_c6 * to_si:.3f} J nm^6/mol")
print("checks complete")
```

It prints:

```
COUPLED OSCILLATORS (exact one-pole atoms)
alpha A, B: 10.0, 40.0 a0^3
eta A, B: 0.50, 0.20 Eh
distance R: 50.0 a0
C6 AA from diagonalization: 37.500 Eh a0^6
C6 BB from diagonalization: 240.000 Eh a0^6
C6 AB from diagonalization: 85.714 Eh a0^6
C6 AB from frequency integral: 85.714 Eh a0^6
C6 AB from combination rule: 85.714 Eh a0^6
TWO-POLE ATOM WITH ONE-POLE PARTNER (each total alpha 10 a0^3)
two-pole frequencies: 0.3, 1.5 Eh
alpha carried by each pole: 5.0, 5.0 a0^3
eta of two-pole atom: 0.700 Eh
partner frequency 0.2 Eh: error of rule +4.94 %
partner frequency 5.0 Eh: error of rule -14.53 %
HYDROGEN (p pseudostates)
alpha H: 4.5000 a0^3
C6 H-H: 6.4990 Eh a0^6
eta H: 0.4279 Eh
lowest dipole excitation H: 0.3750 Eh
BERYLLIUM (time-dependent Hartree-Fock)
Hartree-Fock energy Be: -14.57288 Eh
alpha Be, response: 45.620 a0^3
alpha Be, finite field: 45.620 a0^3
C6 Be-Be: 282.56 Eh a0^6
change of C6 Be-Be with second p set: +0.0043 %
eta Be: 0.1810 Eh
lowest dipole excitation Be: 0.1763 Eh
PAIR H-Be
rule, term (alphaBe/alphaH) C6H: 65.885 Eh a0^6
rule, term (alphaH/alphaBe) C6Be: 27.872 Eh a0^6
C6 from combination rule: 39.172 Eh a0^6
C6 direct, sum over states: 39.273 Eh a0^6
C6 direct, frequency integral: 39.273 Eh a0^6
geometric mean: 42.853 Eh a0^6
factor 2 sqrt(etaA etaB)/(etaA+etaB): 0.9141
error of combination rule: -0.26 %
error of geometric mean: +9.12 %
1 Eh a0^6 in SI-based unit: 0.05765 J nm^6/mol
C6 from combination rule: 2.258 J nm^6/mol
C6 direct: 2.264 J nm^6/mol
checks complete
```
